\section*{The paraxial assumption in the stationary image distance of achromatic Talbot lithography}

Behind a grating of period $p$ lit by a flat band of full width $\Delta\lambda$, the paraxial interference of the zeroth order with the two first orders first averages out at the distance
\begin{equation}\label{eq:zP}
z_P=\frac{2p^2}{\Delta\lambda}.
\end{equation}
Beyond $z_P$ this interference returns in lobes whose heights fall as $1/z$, and the image tends to a pattern that is independent of distance. For a narrow band, $\Delta\lambda\ll\lambda_0$, dropping the paraxial assumption with every other premise kept multiplies the distance by $1-3\lambda_0^2/(4p^2)$ to first order in $\lambda_0^2/p^2$, where $\lambda_0$ is the centre of the band.

\paragraph{At ``a grating lit by a flat band'': the premises.}
The grating is thin and unbounded and lies in the plane $z=0$, with vacuum behind it. It is lit at normal incidence by scalar plane waves with the time factor $e^{-i\omega t}$. The image is the squared modulus of the field, and different wavelengths add in intensity. The intensity per unit wavelength is constant between $\lambda_\pm=\lambda_0\pm\Delta\lambda/2$ and zero outside, with $\lambda_+<p$, so that the first orders propagate throughout the band. The transmission is real, even in the lateral coordinate $x$ and independent of wavelength. Its Fourier amplitudes are then real, with $A_{-m}=A_m$. For unit incident amplitude, and with evanescent orders left out, the field is
\begin{equation}\label{eq:field}
U(x,z)=\sum_m A_m\,e^{2\pi i m x/p}\,e^{ik_mz},\qquad
k_m=\frac{2\pi}{\lambda}\sqrt{1-\frac{m^2\lambda^2}{p^2}}.
\end{equation}
Each term solves the Helmholtz equation, and no small angle has been assumed so far.

In the numerical setting $p=200$ nm. A filtered tin plasma source is represented by a flat band of relative width $2$ percent about an assumed centre $\lambda_0=13.5$ nm, so that $\Delta\lambda=0.27$ nm. The mask consists of opaque bars and clear slits, with an assumed ratio of slit width to period of 0.5 and a slit centred on $x=0$. This gives $A_0=1/2$ and $A_m=\sin(m\pi/2)/(m\pi)$. All numbers below belong to this model.

\paragraph{At ``the zeroth and first orders'': which term depends on distance.}
Keep $m=0,\pm1$ in \eqref{eq:field} and define the phase lag $\phi=(k_0-k_1)z$. Apart from a common phase factor the field is $A_0+2A_1\cos(2\pi x/p)\,e^{-i\phi}$. Its squared modulus, averaged over the band, is
\begin{equation}\label{eq:image}
\bar I=A_0^2+2A_1^2+2A_1^2\cos\frac{4\pi x}{p}
+4A_0A_1\cos\frac{2\pi x}{p}\,\operatorname{Re}V(z),
\end{equation}
where
\begin{equation}\label{eq:V}
V(z)=\frac{1}{\Delta\lambda}\int_{\lambda_-}^{\lambda_+}e^{i\phi}\,d\lambda .
\end{equation}
The first three terms of \eqref{eq:image} are the stationary image. Its fringe, of period $p/2$, comes from the orders $+1$ and $-1$, whose phases advance together because $k_1=k_{-1}$. That equality follows from normal incidence and holds at any diffraction angle. The whole dependence on distance, and with it the whole effect of the paraxial assumption on \eqref{eq:image}, is therefore contained in $V$.

\paragraph{At ``paraxial'': where the assumption enters.}
Let $s=\lambda/p$, the sine of the first-order diffraction angle. From \eqref{eq:field},
\begin{equation}\label{eq:phase}
\phi=\frac{2\pi z}{p}\,f(s),\qquad
f(s)=\frac{1-\sqrt{1-s^2}}{s}=\frac{s}{2}+\frac{s^3}{8}+\dots
\end{equation}
The paraxial assumption is the step $f\to s/2$, which gives $\phi=\pi\lambda z/p^2$. The phase is then linear in wavelength, and \eqref{eq:V} integrates to
\begin{equation}\label{eq:VP}
V_P(z)=e^{i\pi\lambda_0z/p^2}\,\operatorname{sinc}\frac{\pi z}{z_P},
\qquad \operatorname{sinc}a\equiv\frac{\sin a}{a},
\end{equation}
with $z_P$ given by \eqref{eq:zP}. At $z=z_P$ the phases of the band cover one full turn uniformly, and their phasors sum to zero.

The step has fixed two separate things. It has set the slope $d\phi/d\lambda$ to $\pi z/p^2$, which determines the distance at which the band covers one turn. It has also made that slope the same at all wavelengths, which makes the covering uniform. Restoring the cubic term of \eqref{eq:phase} changes both.

\paragraph{At ``averages out'': envelope and carrier.}
The factor \eqref{eq:VP} is the product of a carrier, whose period is the paraxial Talbot distance $2p^2/\lambda_0=5.926\,\mu\mathrm{m}$, and an envelope, whose first zero is $z_P=296.30\,\mu\mathrm{m}$. The real part of $V_P$ vanishes twice in each carrier period, and it does so for monochromatic light as well. Those zeros are not an effect of the band. ``Averaging out'' is therefore defined through the modulus: it takes place at the first minimum of $|V|$.

\paragraph{At ``beyond'': how stationary the image is.}
Measure the distance-dependent fringe of \eqref{eq:image} by the ratio of its envelope to the amplitude of the stationary fringe,
\begin{equation}\label{eq:rho}
\rho=\frac{4A_0A_1|V|}{2A_1^2}=\pi|V|,
\end{equation}
where the last form holds for the model mask. The first side lobe of \eqref{eq:VP} peaks at the first positive root of $\tan a=a$, which is $a_L=4.493$. This is the plane $z_L=1.43\,z_P$, where $|V_P|=0.217$ and $\rho=0.68$. The fringe of period $p$ thus comes back to more than half the amplitude of the stationary one. From $|\sin a|\le1$ follows
\begin{equation}\label{eq:tail}
|V_P|\le\frac{z_P}{\pi z},
\end{equation}
so that $\rho\le z_P/z$ for this mask. Near independence of distance holds in this sense for $z\gg z_P$. A sufficient condition for $\rho\le1/10$ is $z\ge10z_P=2.96$ mm.

\paragraph{At the step $f\to s/2$: the phase with the square root kept.}
Take the band to be narrow, $\Delta\lambda\ll\lambda_0$, so that the phase can be expanded about the band centre without being expanded in the angle. Put
\begin{equation}
s_0=\frac{\lambda_0}{p},\qquad \gamma=\sqrt{1-s_0^2},\qquad
w=\frac{\Delta\lambda}{p},\qquad s=s_0+\frac{wu}{2},
\end{equation}
so that $u$ runs from $-1$ to $1$ across the band and $V=\frac12\int_{-1}^{1}e^{i\phi}\,du$. With $s=\sin\theta$ one has $f=\tan(\theta/2)$, $df/d\theta=1/(1+\cos\theta)$ and $ds=\cos\theta\,d\theta$. The derivatives with respect to $s$ at the band centre are therefore
\begin{equation}\label{eq:derivs}
f'(s_0)=\frac{1}{\gamma(1+\gamma)},\qquad
f''(s_0)=\frac{s_0(1+2\gamma)}{\gamma^3(1+\gamma)^2}.
\end{equation}
The phase becomes $\phi=\phi_0+au+bu^2+\dots$, with
\begin{equation}\label{eq:ab}
\phi_0=\frac{2\pi z}{p}f(s_0),\qquad
a=\frac{\pi zw}{p}f'(s_0),\qquad
b=\frac{\pi zw^2}{4p}f''(s_0).
\end{equation}
The constant and linear terms give $V\simeq e^{i\phi_0}\operatorname{sinc}a$.

The error of this form can be bounded. All coefficients of the binomial series of $1-\sqrt{1-s^2}$ are positive, so $f'$ and $f''$ are positive and increasing for $0<s<1$. Let $b_+$ be the value of $b$ with $f''$ taken at the upper band edge, $s=\lambda_+/p$. Taylor's theorem gives $|\phi-\phi_0-au|\le b_+u^2$. Two unit phasors differ by no more than the difference of their phases, and the mean of $u^2$ over the band is $1/3$. Hence
\begin{equation}\label{eq:bound}
\left|V-e^{i\phi_0}\operatorname{sinc}a\right|\le\frac{b_+}{3}.
\end{equation}

\paragraph{At the factor 2: the corrected distance.}
The envelope $\operatorname{sinc}a$ first vanishes at $a=\pi$. By \eqref{eq:derivs} and \eqref{eq:ab} this happens at
\begin{equation}\label{eq:z1}
z_1=\frac{p^2}{\Delta\lambda}\,\gamma(1+\gamma).
\end{equation}
The factor 2 of \eqref{eq:zP} is thus the small-angle limit of $\gamma(1+\gamma)$. Inserting $\gamma=1-s_0^2/2-s_0^4/8-\dots$ and $\gamma^2=1-s_0^2$ gives
\begin{equation}\label{eq:corr}
z_1=\frac{2p^2}{\Delta\lambda}
\left(1-\frac34\frac{\lambda_0^2}{p^2}-\frac1{16}\frac{\lambda_0^4}{p^4}-\dots\right).
\end{equation}
The second term in the bracket is the first correction. It is negative because $f'>1/2$: the phase varies faster with wavelength than its paraxial form, and the band covers a full turn sooner. The centre wavelength, which is absent from \eqref{eq:zP}, enters the distance through this correction.

\paragraph{At the coefficient $3/4$: slope against value.}
The carrier period follows from the value of the phase, by $\phi_0=2\pi$:
\begin{equation}\label{eq:zT}
z_T=\frac{p}{f(s_0)}=\frac{p^2}{\lambda_0}(1+\gamma)
=\frac{2p^2}{\lambda_0}\left(1-\frac{s_0^2}{4}-\dots\right).
\end{equation}
The averaging distance follows from the slope, and differentiating the cubic term of \eqref{eq:phase} brings down a factor 3. The relative correction to $z_P$ is therefore, to first order, three times that to the Talbot distance. The number of carrier periods up to the first zero of the envelope changes accordingly, from $\lambda_0/\Delta\lambda$ to $z_1/z_T=\gamma\lambda_0/\Delta\lambda$.

Since $1/\gamma-1=s_0^2/[\gamma(1+\gamma)]$, equation \eqref{eq:z1} can also be written
\begin{equation}\label{eq:path}
z_1\left(\frac1\gamma-1\right)=L_c,\qquad L_c\equiv\frac{\lambda_0^2}{\Delta\lambda}.
\end{equation}
A first-order ray travels $z/\gamma$ to reach the plane $z$, and a zeroth-order ray travels $z$. The interference averages out where the difference of these paths equals the coherence length $L_c$ defined here. Because $z_Ps_0^2=2L_c$, the first correction in \eqref{eq:corr} amounts to
\begin{equation}\label{eq:shift}
z_P-z_1\simeq\frac32L_c ,
\end{equation}
a displacement that is set by the band and is independent of the grating period at this order.

\paragraph{At the numbers: the size of the correction.}
In the setting, $s_0=0.0675$ and $L_c=0.675\,\mu\mathrm{m}$. Equation \eqref{eq:z1} gives
\begin{equation}
z_1=295.28\,\mu\mathrm{m},\qquad
z_P-z_1=1.01\,\mu\mathrm{m}.
\end{equation}
The relative shortening $\epsilon=1-z_1/z_P$ is $0.3418$ percent. The first correction, $3s_0^2/4$, supplies $0.3417$ percent, and the next term is $s_0^4/16=1.30 \times 10^{-6}$. The carrier period becomes $z_T=5.919\,\mu\mathrm{m}$, and $49.89$ such periods fit into $z_1$, against the paraxial count of $50$.

A wafer placed at the paraxial distance has $a=\pi z_P/z_1=\pi/(1-\epsilon)$, just past the zero. There $|\operatorname{sinc}a|\simeq\epsilon$, and by \eqref{eq:rho} the fringe of period $p$ has an envelope of $1.07$ percent of the stationary fringe, where the paraxial formula gives zero.

The relative shortening grows as the period is reduced. Solving $\gamma(1+\gamma)/2=1-\epsilon$ gives $\gamma=(\sqrt{9-8\epsilon}-1)/2$ and $p=\lambda_0/\sqrt{1-\gamma^2}$. At the same centre wavelength, $\epsilon$ reaches $1$ percent at $p=117$ nm.

\paragraph{At ``zero'': what the curvature of the phase leaves.}
At $z=z_1$ the quadratic coefficient in \eqref{eq:ab} is
\begin{equation}\label{eq:b1}
b_1=\frac{\pi w}{4}\frac{f''(s_0)}{f'(s_0)}
=\frac{\pi ws_0(1+2\gamma)}{4\gamma^2(1+\gamma)}
\simeq\frac{3\pi}{8}\frac{\lambda_0\Delta\lambda}{p^2},
\end{equation}
which is $1.08 \times 10^{-4}$ in the setting. To first order in $b$, put $e^{ibu^2}\simeq1+ibu^2$. The part of the integrand that is odd in $u$ drops out, leaving
\begin{equation}\label{eq:Vb}
Ve^{-i\phi_0}\simeq\operatorname{sinc}a+\frac{ib}{2}\int_{-1}^{1}u^2\cos(au)\,du .
\end{equation}
At $a=\pi$ two integrations by parts give $-4/\pi^2$ for the integral. The new term is imaginary, whereas $\operatorname{sinc}a$ is real, so a small change of distance cannot cancel it. The term of the phase in $u^3$ is odd and adds a real quantity at first order, so it cannot cancel it either. The zero becomes a minimum of height
\begin{equation}\label{eq:floor}
|V|_{\min}\simeq\frac{2b_1}{\pi^2}\simeq\frac{3}{4\pi}\frac{\lambda_0\Delta\lambda}{p^2}.
\end{equation}
The first form gives $2.18 \times 10^{-5}$. Numerical integration of \eqref{eq:V} at $z_1$, with the unexpanded phase \eqref{eq:phase}, gives $2.18 \times 10^{-5}$.

The bound \eqref{eq:bound} also locates this minimum. Take $b_+$ at $z_1$, where it is $1.09 \times 10^{-4}$. At $z_1$ the modulus $|V|$ is at most $b_+/3$. At the two planes $z_1(1\pm b_+)$ one has $|\operatorname{sinc}a|=b_+$ to first order, so that $|V|$ is at least $2b_+/3$ to that order. A minimum therefore lies between these planes. The relative correction $\epsilon$ is $31$ times the relative half-width of this interval, so the shift in \eqref{eq:corr} is resolved. For small $s_0$ and a narrow band, \eqref{eq:b1} gives $b_+/\epsilon\simeq\pi\Delta\lambda/(2\lambda_0)$. The premise under which \eqref{eq:z1} describes the shift of the minimum is thus $\Delta\lambda\ll\lambda_0$.

\paragraph{At a fixed plane: the carrier phase changes more than the argument of the envelope.}
At a given $z$, the cubic term of \eqref{eq:phase} raises the carrier phase and the argument of the envelope above their paraxial values by
\begin{equation}\label{eq:deltas}
\delta\phi_0\simeq\frac{\pi}{2}\,s_0^2\,\frac{\lambda_0}{\Delta\lambda}\,\frac{z}{z_P},
\qquad
\delta a\simeq\frac{3\pi}{4}\,s_0^2\,\frac{z}{z_P}.
\end{equation}
Their ratio is $2\lambda_0/(3\Delta\lambda)$. At $z_P$ the two changes are $0.358$ rad and $0.0107$ rad. The paraxial value of the averaging distance requires $s_0^2\ll1$. The paraxial value of the carrier phase at that distance requires the stronger condition $s_0^2\ll2\Delta\lambda/(\pi\lambda_0)$.

At the peak of the first side lobe the envelope has zero slope, so $\delta a$ has no effect at first order. The factors $V$ and $V_P$ then have the same modulus and differ by a rotation:
\begin{equation}\label{eq:rot}
|V-V_P|\simeq2\,|\operatorname{sinc}a_L|\,\sin\frac{\delta\phi_0}{2}.
\end{equation}
In the setting $\delta\phi_0=0.51$ rad at $z_L$, and $|V-V_P|=0.11$, about half the height of the lobe. The paraxial formula thus gives the height of the lobe but misplaces the carrier at the plane $z_L$ by $0.081$ of a Talbot period.

\paragraph{At ``fall as $1/z$'': the bound without the paraxial assumption.}
The error bound \eqref{eq:bound} grows in proportion to $z$, so the behaviour at large distance needs a separate argument. Write $\phi'=d\phi/d\lambda=2\pi zf'(s)/p^2$ and integrate \eqref{eq:V} by parts:
\begin{equation}
V\,\Delta\lambda=\left[\frac{e^{i\phi}}{i\phi'}\right]_{\lambda_-}^{\lambda_+}
+i\int_{\lambda_-}^{\lambda_+}e^{i\phi}\,\frac{d}{d\lambda}\!\left(\frac1{\phi'}\right)d\lambda .
\end{equation}
The boundary term has modulus at most $1/\phi'(\lambda_-)+1/\phi'(\lambda_+)$. Since $\phi'$ is positive and increasing, the integral has modulus at most $1/\phi'(\lambda_-)-1/\phi'(\lambda_+)$. The sum of the two is $2/\phi'(\lambda_-)$, and with $f'>1/2$ this gives
\begin{equation}\label{eq:tailfull}
|V|\le\frac{z_P}{2\pi z\,f'(\lambda_-/p)}<\frac{z_P}{\pi z}.
\end{equation}
The bound \eqref{eq:tail} therefore holds for the unexpanded phase too, at every $z>0$ and for any flat band with $\lambda_+<p$. A distance chosen from it to keep $\rho$ below a tolerance remains sufficient when the paraxial assumption is dropped.

\paragraph{At ``first orders'': the other pairs no longer vanish in the same plane.}
Take two orders $m>n\ge0$ that propagate throughout the band, and let $V_{mn}$ be the band average of $e^{i(k_n-k_m)z}$. By \eqref{eq:field} they add to the image the term $8A_mA_n\cos(2\pi mx/p)\cos(2\pi nx/p)\operatorname{Re}V_{mn}$, with 4 in place of 8 when $n=0$. Paraxially, the envelope of $V_{mn}$ is $\operatorname{sinc}[\pi(m^2-n^2)z/z_P]$. Because $m^2-n^2$ is an integer, all these envelopes vanish together at $z_P$.

With the square root kept, $dk_m/d\lambda=-2\pi/(\lambda_0^2\gamma_m)$ at the band centre, where $\gamma_m=\sqrt{1-m^2s_0^2}$. To linear order in $u$ the envelope is $\operatorname{sinc}a_{mn}$, with $a_{mn}=\pi(z/L_c)(1/\gamma_m-1/\gamma_n)$. At $z_1$, by \eqref{eq:path},
\begin{equation}\label{eq:amn}
a_{mn}=\pi\,\frac{1/\gamma_m-1/\gamma_n}{1/\gamma-1}
=\pi(m^2-n^2)\left[1+\frac34(m^2+n^2-1)s_0^2+\dots\right].
\end{equation}
The correction depends on the pair, so no common rescaling of the distance restores all the zeros.

The model mask has $A_2=0$ and $A_3=-1/(3\pi)$, and its next pairs are $(3,0)$ and $(3,1)$. The first form of \eqref{eq:amn} gives $a_{30}=9.255\,\pi$ and $a_{31}=8.255\,\pi$, in place of $9\pi$ and $8\pi$. The envelopes have moduli $0.0247$ and $0.0277$. Relative to the amplitude $2A_1^2$ of the stationary fringe, the two terms carry the weights $\pi/3$ and $4/3$ at $x=0$, so their envelopes there are $2.6$ and $3.7$ percent of it. Moving the wafer from $z_P$ to $z_1$ thus lowers the term of the pair $(1,0)$ from $1.07$ percent to $0.0069$ percent, while each of these two terms at $z_1$ has a larger envelope than the one that the move removes.